# Tetrahedron Integration Weights for a Completely Filled Band: verification in Python

```python
# RESULT UNDER TEST
# On a uniform periodic k mesh, with every mesh cell cut into tetrahedra in the
# same way, linear tetrahedron integration of a completely filled band gives
# each of the n^3 points the weight 1/n^3, i.e. the plain mesh average.
# SYMBOLS
# x      : k point in units of the primitive reciprocal vectors (period 1)
# n      : mesh points per reciprocal direction
# tiling : function cell -> list of tetrahedra (integer corner offsets 0 or 1)
# fermi  : Fermi energy in eV; a state is occupied if its energy is <= fermi
# Model  : F 2p (three orbitals) and Li 2s on the rocksalt lattice; gap and
#          valence width near those of LiF, conduction band far too narrow;
#          rough round parameters; the three lowest bands are filled.
import itertools
import numpy as np
from scipy import constants as const

E_P, E_S = 0.0, 15.2            # on-site energies of F 2p and Li 2s, eV
V_SP = 1.2                      # Li 2s - F 2p hopping, eV
V_SIGMA, V_PI = 0.35, -0.02     # F 2p - F 2p hoppings, eV
A_NM = 0.40                     # cubic lattice constant, nm
T_LI = -0.1                     # neglected Li-Li hopping, eV
E_F2S, V_F2S = -23.0, 1.2       # neglected F 2s level and its Li hopping, eV
ZETA = 0.03                     # neglected F 2p spin-orbit constant, eV
TEMP = 300.0                    # temperature of use, K
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)


def hamiltonian(x, t_li=0.0, with_f2s=False):
    """Bloch matrices; orbital order: F px, py, pz, Li s, F s."""
    theta = np.pi * x @ RECIP   # Cartesian k times half the cubic constant
    c, s = np.cos(theta), np.sin(theta)
    h = np.zeros((len(x), 5, 5), complex)
    for i in range(3):
        j, l = (i + 1) % 3, (i + 2) % 3
        h[:, i, i] = (E_P + 2*(V_SIGMA + V_PI)*c[:, i]*(c[:, j] + c[:, l])
                      + 4*V_PI*c[:, j]*c[:, l])
        h[:, i, j] = h[:, j, i] = -2*(V_SIGMA - V_PI)*s[:, i]*s[:, j]
        h[:, i, 3] = 2j*V_SP*s[:, i]
        h[:, 3, i] = -2j*V_SP*s[:, i]
    h[:, 3, 3] = E_S + 4*t_li*(c[:, 0]*c[:, 1] + c[:, 1]*c[:, 2]
                               + c[:, 2]*c[:, 0])
    h[:, 4, 4] = E_F2S
    h[:, 3, 4] = h[:, 4, 3] = 2*V_F2S*c.sum(axis=1)
    return h if with_f2s else h[:, :4, :4]


def mesh(n, shift=0.0):
    axis = (np.arange(n) + shift) / n
    return np.stack(np.meshgrid(axis, axis, axis, indexing="ij"),
                    axis=-1).reshape(-1, 3)


def bands(x):
    return np.linalg.eigvalsh(hamiltonian(x))


def six_tetrahedra(flip):
    """Six tetrahedra around one body diagonal, the same in every cell."""
    tets = []
    for perm in itertools.permutations(range(3)):
        corner = np.zeros(3, int)
        path = [corner.copy()]
        for direction in perm:
            corner[direction] = 1
            path.append(corner.copy())
        tets.append(np.bitwise_xor(np.array(path), np.array(flip)))
    return lambda cell: tets


def five_alternating(cell):
    """Five tetrahedra; the pattern alternates so that cell faces match."""
    corners = [np.array(d) for d in itertools.product((0, 1), repeat=3)]
    even = [d for d in corners if (sum(cell) + d.sum()) % 2 == 0]
    odd = [d for d in corners if (sum(cell) + d.sum()) % 2 == 1]
    tets = [np.array(even)]
    for d in odd:
        near = [e for e in even if np.abs(e - d).sum() == 1]
        tets.append(np.array([d] + near))
    return tets


def tetrahedron_weights(n, tiling, energy=None, fermi=None, order=4):
    """Integrate shape function times occupation by Gauss quadrature."""
    g, gw = np.polynomial.legendre.leggauss(order)
    g, gw = (g + 1)/2, gw/2
    u, v, t = [q.ravel() for q in np.meshgrid(g, g, g, indexing="ij")]
    quad = np.einsum("i,j,k->ijk", gw, gw, gw).ravel()*(1 - u)**2*(1 - v)
    r1, r2, r3 = u, (1 - u)*v, (1 - u)*(1 - v)*t
    shape = np.array([1 - r1 - r2 - r3, r1, r2, r3])
    weights = np.zeros((n, n, n))
    for cell in itertools.product(range(n), repeat=3):
        for tet in tiling(cell):
            jac = abs(np.linalg.det((tet[1:] - tet[0]).astype(float)))/n**3
            idx = tuple(((np.array(cell) + tet) % n).T)
            occupied = np.ones(len(quad))
            if energy is not None:
                occupied = (energy[idx] @ shape <= fermi).astype(float)
            np.add.at(weights, idx, jac*(shape @ (quad*occupied)))
    return weights


# --- each tiling covers a cell exactly once ---------------------------------
rng = np.random.default_rng(1)
flips = [(0, 0, 0), (1, 0, 0), (0, 1, 0), (0, 0, 1)]
tilings = [six_tetrahedra(f) for f in flips]
for tets in [t((0, 0, 0)) for t in tilings] + [five_alternating((0, 0, 0)),
                                               five_alternating((1, 0, 0))]:
    for point in rng.random((100, 3)):
        hits = 0
        for tet in tets:
            matrix = np.vstack([tet.T, np.ones(4)])
            hits += np.all(np.linalg.solve(matrix, np.append(point, 1)) > 0)
        assert hits == 1

# --- filled band: equal weights for every choice of diagonal ----------------
N = 4
deviation = 0.0
for tiling in tilings:
    w = tetrahedron_weights(N, tiling)*N**3
    deviation = max(deviation, np.abs(w - 1).max())
assert deviation < 1e-12
corner_count = np.zeros((2, 2, 2), int)
for tet in tilings[0]((0, 0, 0)):
    for corner in tet:
        corner_count[tuple(corner)] += 1
assert sorted(corner_count.ravel()) == [2]*6 + [6]*2

# --- alternating tiling: weights are not equal ------------------------------
w_five = tetrahedron_weights(N, five_alternating)*N**3
parity = np.indices((N, N, N)).sum(axis=0) % 2
assert np.allclose(w_five[parity == 0], 5/3, atol=1e-12)
assert np.allclose(w_five[parity == 1], 1/3, atol=1e-12)

# --- model bands -------------------------------------------------------------
NF = 32
e_fine = bands(mesh(NF))
vbm, cbm = e_fine[:, 2].max(), e_fine[:, 3].min()
gap, width = cbm - vbm, vbm - e_fine[:, 0].min()
assert gap > 0 and abs(vbm - bands(np.zeros((1, 3)))[0, 2]) < 1e-10
midgap = (vbm + cbm)/2

# --- occupation enters: gap, inside the band, and hidden holes --------------
e4 = bands(mesh(N))
top4 = e4[:, 2].reshape(N, N, N)
w_gap = tetrahedron_weights(N, tilings[0], top4, midgap, 12)*N**3
assert np.abs(w_gap - 1).max() < 1e-12
fermi_in = (top4.min() + top4.max())/2
w_in = tetrahedron_weights(N, tilings[0], top4, fermi_in, 12)*N**3
assert w_in.max() - w_in.min() > 0.05
top_shift = bands(mesh(N, 0.5))[:, 2].reshape(N, N, N)
fermi_hidden = (top_shift.max() + vbm)/2
w_hidden = tetrahedron_weights(N, tilings[0], top_shift, fermi_hidden, 12)*N**3
holes = np.mean(e_fine[:, 2] > fermi_hidden)
assert np.abs(w_hidden - 1).max() < 1e-12 and holes > 0

# --- filled-band energy: tetrahedra, mesh average, continuum ----------------
sum4 = e4[:, :3].sum(axis=1)
energy_mesh = sum4.mean()
energy_tet = np.sum(tetrahedron_weights(N, tilings[0]).ravel()*sum4)
energy_five = np.sum(w_five.ravel()*sum4)/N**3
assert abs(energy_tet - energy_mesh) < 1e-12
assert abs(energy_five - energy_mesh) > 1e-4
g, gw = np.polynomial.legendre.leggauss(20)
g, gw = (g + 1)/2, gw/2
gx = np.stack(np.meshgrid(g, g, g, indexing="ij"), axis=-1).reshape(-1, 3)
gq = np.einsum("i,j,k->ijk", gw, gw, gw).ravel()
energy_true = np.sum(gq*bands(gx)[:, :3].sum(axis=1))
sum_fine = e_fine[:, :3].sum(axis=1)
assert abs(energy_true - sum_fine.mean()) < 1e-7   # Gauss rule is finite

# --- convergence of the band sum and of one band ----------------------------
sizes = [2, 4, 6, 8]
err_sum, err_top = {}, {}
for n in sizes:
    e = bands(mesh(n))
    err_sum[n] = e[:, :3].sum(axis=1).mean() - sum_fine.mean()
    err_top[n] = e[:, 2].mean() - e_fine[:, 2].mean()
assert abs(err_sum[4]) < abs(err_sum[2])/10
assert abs(err_sum[8]) < abs(err_sum[4])/100
assert abs(err_top[8]) > 100*abs(err_sum[8])

# --- mesh error equals the sum of aliased Fourier coefficients --------------
M = 25
f = bands(mesh(M))[:, :3].sum(axis=1).reshape(M, M, M)
coef = np.fft.fftn(f).real/M**3
freq = np.rint(np.fft.fftfreq(M)*M).astype(int)
keep = np.where(freq % N == 0)[0]
alias = coef[np.ix_(keep, keep, keep)].sum() - coef[0, 0, 0]
assert abs(alias - err_sum[N]) < 1e-9

# --- local interpolation error at cell-edge midpoints, and its signed mean --
local_rms, local_mean = {}, {}
for n in (8, 16):
    fine = bands(mesh(2*n))[:, :3].sum(axis=1).reshape(2*n, 2*n, 2*n)
    start, middle = fine[::2, ::2, ::2], fine[1::2, ::2, ::2]
    err = (start + np.roll(start, -1, axis=0))/2 - middle
    local_rms[n], local_mean[n] = np.sqrt(np.mean(err**2)), err.mean()
ratio = local_rms[8]/local_rms[16]
assert 3.5 < ratio < 4.5
assert abs(local_mean[8]) < 1e-3*local_rms[8]

# --- sizes of neglected effects ----------------------------------------------
x8 = mesh(8)
base = bands(x8)[:, :3].sum(axis=1).mean()
e_li = np.linalg.eigvalsh(hamiltonian(x8, t_li=T_LI))
shift_li = e_li[:, :3].sum(axis=1).mean() - base
gap_li = e_li[:, 3].min() - e_li[:, 2].max()
e_2s = np.linalg.eigvalsh(hamiltonian(x8, with_f2s=True))
shift_2s = e_2s[:, :4].sum(axis=1).mean() - E_F2S - base
gap_2s = e_2s[:, 4].min() - e_2s[:, 3].max()
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = np.zeros((8, 8), complex)
for i in range(3):
    ang = np.zeros((4, 4), complex)
    j, l = (i + 1) % 3, (i + 2) % 3
    ang[j, l], ang[l, j] = -1j, 1j
    spin_orbit += ZETA/2*np.kron(pauli[i], ang)
h8 = np.zeros((len(x8), 8, 8), complex)
h8[:, :4, :4] = h8[:, 4:, 4:] = hamiltonian(x8)
e_so = np.linalg.eigvalsh(h8 + spin_orbit)
shift_so = e_so[:, :6].sum(axis=1).mean()/2 - base
gap_so = e_so[:, 6].min() - e_so[:, 5].max()
kt = const.k*TEMP/const.e
log_thermal = -gap/(2*kt)/np.log(10)
assert log_thermal < -20 and min(gap_li, gap_2s, gap_so) > 0

# --- printed numbers ---------------------------------------------------------
print(f"On-site F 2p, Li 2s: {E_P:.1f}, {E_S:.1f} eV")
print(f"Hopping Li s-F p: {V_SP:.2f} eV")
print(f"Hopping F p-F p sigma, pi: {V_SIGMA:.2f}, {V_PI:.2f} eV")
print(f"Lattice constant: {A_NM:.2f} nm")
print(f"Mesh step |b|/n for n={N}: {2*np.pi*3**0.5/A_NM/N:.2f} 1/nm")
print(f"Valence maximum: {vbm:.3f} eV")
print(f"Gap: {gap:.3f} eV; valence width (n={NF} mesh): {width:.3f} eV")
print("Tetrahedra per corner in one cell:", corner_count.ravel().tolist())
print(f"Largest |weight*n^3 - 1|, four diagonals: {deviation:.1e}")
print(f"Alternating tiling, weight*n^3 even, odd points: "
      f"{w_five[0, 0, 0]:.4f}, {w_five[0, 0, 1]:.4f}")
print(f"Top band, Fermi energy {midgap:.3f} eV (gap): weight*n^3 "
      f"{w_gap.min():.4f} to {w_gap.max():.4f}")
print(f"Top band, Fermi energy {fermi_in:.3f} eV (in band, one diagonal): weight*n^3 "
      f"{w_in.min():.2f} to {w_in.max():.2f}")
print(f"Shifted mesh n={N}: highest mesh energy {top_shift.max():.3f} eV")
print(f"  Fermi energy {fermi_hidden:.3f} eV: weight*n^3 "
      f"{w_hidden.min():.4f} to {w_hidden.max():.4f}")
print(f"  hole fraction of top band on n={NF} mesh: {holes:.4f}")
print("Filled-band energy, eV per cell and spin:")
print(f"  mesh average, n={N}: {energy_mesh:.6f}")
print(f"  tetrahedra, repeated tiling, n={N}: {energy_tet:.6f}")
print(f"  tetrahedra, alternating tiling, n={N}: {energy_five:.6f}")
print(f"  continuum (Gauss-Legendre): {energy_true:.6f}")
for n in sizes:
    print(f"Mesh error (fine-mesh reference) n={n}: band sum {err_sum[n]:.1e} eV, "
          f"top band {err_top[n]:.1e} eV")
print(f"Aliased Fourier sum, n={N}: {alias:.3e} eV")
print(f"Mesh error, n={N}: {err_sum[N]:.3e} eV")
for n in (8, 16):
    print(f"Cell-edge midpoint error n={n}: rms {local_rms[n]:.2e} eV, "
          f"signed mean {local_mean[n]:.1e} eV")
print(f"Ratio of rms errors, n=8 to n=16: {ratio:.2f}")
print("Neglected effects: change of filled-band energy; new gap (direct or indirect)")
print(f"  Li-Li hopping {T_LI:.2f} eV: {shift_li:.1e} eV; {gap_li:.2f} eV")
print(f"  F 2s at {E_F2S:.0f} eV, hopping {V_F2S:.1f} eV: "
      f"{shift_2s:.1e} eV; {gap_2s:.2f} eV")
print(f"  spin-orbit constant {ZETA:.2f} eV: {shift_so:.1e} eV; "
      f"{gap_so:.2f} eV")
print(f"  log10 of exp(-gap/2kT) at {TEMP:.0f} K: {log_thermal:.0f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
On-site F 2p, Li 2s: 0.0, 15.2 eV
Hopping Li s-F p: 1.20 eV
Hopping F p-F p sigma, pi: 0.35, -0.02 eV
Lattice constant: 0.40 nm
Mesh step |b|/n for n=4: 6.80 1/nm
Valence maximum: 1.240 eV
Gap: 13.960 eV; valence width (n=32 mesh): 3.699 eV
Tetrahedra per corner in one cell: [6, 2, 2, 2, 2, 2, 2, 6]
Largest |weight*n^3 - 1|, four diagonals: 6.7e-16
Alternating tiling, weight*n^3 even, odd points: 1.6667, 0.3333
Top band, Fermi energy 8.220 eV (gap): weight*n^3 1.0000 to 1.0000
Top band, Fermi energy 0.474 eV (in band, one diagonal): weight*n^3 0.00 to 0.98
Shifted mesh n=4: highest mesh energy 1.167 eV
  Fermi energy 1.203 eV: weight*n^3 1.0000 to 1.0000
  hole fraction of top band on n=32 mesh: 0.0036
Filled-band energy, eV per cell and spin:
  mesh average, n=4: -0.522973
  tetrahedra, repeated tiling, n=4: -0.522973
  tetrahedra, alternating tiling, n=4: -0.521513
  continuum (Gauss-Legendre): -0.523012
Mesh error (fine-mesh reference) n=2: band sum 3.4e-02 eV, top band 1.7e-02 eV
Mesh error (fine-mesh reference) n=4: band sum 4.0e-05 eV, top band -1.8e-02 eV
Mesh error (fine-mesh reference) n=6: band sum 9.9e-08 eV, top band -1.1e-02 eV
Mesh error (fine-mesh reference) n=8: band sum 3.4e-10 eV, top band -4.8e-03 eV
Aliased Fourier sum, n=4: 3.957e-05 eV
Mesh error, n=4: 3.957e-05 eV
Cell-edge midpoint error n=8: rms 5.95e-02 eV, signed mean 3.4e-10 eV
Cell-edge midpoint error n=16: rms 1.50e-02 eV, signed mean -2.5e-16 eV
Ratio of rms errors, n=8 to n=16: 3.96
Neglected effects: change of filled-band energy; new gap (direct or indirect)
  Li-Li hopping -0.10 eV: -3.9e-04 eV; 12.76 eV
  F 2s at -23 eV, hopping 1.2 eV: -2.1e-01 eV; 14.11 eV
  spin-orbit constant 0.03 eV: -8.9e-07 eV; 13.94 eV
  log10 of exp(-gap/2kT) at 300 K: -117
ALL CHECKS PASSED
```
